# Effective Formation Energies of Point Defects in an Ordered B2 Compound

In an elemental crystal the energy of a vacancy has a single meaning. One atom is removed from the interior, which costs \(H_V\), the energy of the defective crystal minus that of the perfect crystal with the same number of sites. The atom is then placed on a new lattice site, where it contributes the energy per atom \(e_0\), and the sum \(H_V+e_0\) fixes the equilibrium vacancy fraction. In an ordered compound AB this recipe fails, because a single A atom cannot extend the crystal, which grows only by whole AB cells, and removing it changes the composition.

Take a model compound with energy \(g_0=-10.00\) eV per cell and raw defect energies of \(6.00\) eV for an A vacancy, \(6.50\) eV for a B vacancy, \(3.20\) eV for a B atom on an A site and \(-0.20\) eV for an A atom on a B site. Crediting each removed atom with half of \(g_0\), the nearest analogue of the elemental recipe, gives \(1.00\) and \(1.50\) eV for the vacancies and leaves the A antisite at \(-0.20\) eV, as if it formed spontaneously. These numbers change when the zero of energy of one species is shifted, which an interatomic potential or a total-energy calculation can do freely, so they cannot be observables. In the low-temperature limit the A vacancy of this compound follows an Arrhenius law with \(0.90\) eV on the A-rich side and \(0.60\) eV at exact stoichiometry, and on the B-rich side its concentration does not depend on temperature at low temperature. The missing ingredient is the pair of chemical potentials, fixed by the composition and by the freedom of the crystal to change its number of cells. The Wagner-Schottky model supplies them for non-interacting defects.

The B2 structure consists of two interpenetrating simple cubic sublattices. A crystal of \(M\) cells has \(M\) sites \(\alpha\), which carry A in the perfect state, and \(M\) sites \(\beta\), which carry B. Four defects are admitted: the vacancy \(V_\alpha\) and the antisite \(B_\alpha\) on the first sublattice, the vacancy \(V_\beta\) and the antisite \(A_\beta\) on the second. Interstitials are excluded and the defects are neutral, as in a metal. Their numbers are \(N_d\) and their concentrations \(c_d=N_d/M\), per site of the own sublattice. The A atoms are those \(\alpha\) sites that hold no defect plus the A antisites, and likewise for B:
\[
N_A=M-N_{V\alpha}-N_{B\alpha}+N_{A\beta},\qquad N_B=M-N_{V\beta}-N_{A\beta}+N_{B\alpha}.
\]
Adding and subtracting these gives
\[
N=N_A+N_B=2M-N_{V\alpha}-N_{V\beta},\qquad N_B-N_A=N_{V\alpha}+2N_{B\alpha}-N_{V\beta}-2N_{A\beta}.
\]
The coefficients in the second relation define a composition charge, \(q_d=+1,+2,-1,-2\) for \(V_\alpha,B_\alpha,V_\beta,A_\beta\). An antisite counts twice because it removes one species and adds the other. With \(\delta=N_B/N-\tfrac12\) one has \(N_B-N_A=2\delta N\), and division by \(M\) gives the exact composition equation
\[
\sum_d q_d c_d=2\delta\,(2-c_{V\alpha}-c_{V\beta}).\tag{1}
\]

The free energy rests on three assumptions. The defects do not interact, so the energy is \(Mg_0+\sum_d N_dH_d\), where \(H_d\) is the energy of a crystal with one defect minus that of the perfect crystal with the same number of sites, both relaxed at zero pressure. The energies do not depend on temperature. The only entropy is that of placing the defects at random, each sublattice independently of the other. The algebra is in atomic units, with temperature entering as the energy \(\tau=k_BT\); every formula is homogeneous in energy, so the numbers can be given in eV. Let \(n_\alpha=M-N_{V\alpha}-N_{B\alpha}\) and \(n_\beta=M-N_{V\beta}-N_{A\beta}\) be the numbers of correctly occupied sites, and \(p_s=n_s/M\). The number of arrangements is
\[
W=\frac{M!}{n_\alpha!\,N_{V\alpha}!\,N_{B\alpha}!}\cdot\frac{M!}{n_\beta!\,N_{V\beta}!\,N_{A\beta}!}.
\]
Stirling's formula \(\ln n!=n\ln n-n+O(\ln n)\) is applied to each factor. The linear terms cancel on each sublattice because the three occupation numbers add up to \(M\), and the logarithmic remainder is negligible against terms of order \(M\). At zero pressure the Gibbs energy is then
\[
G=Mg_0+\sum_dN_dH_d-\tau\sum_{s=\alpha,\beta}\Big[M\ln M-n_s\ln n_s-\sum_{d\in s}N_d\ln N_d\Big].
\]
Equilibrium of a macroscopic sample with given \(N_A\) and \(N_B\) is the minimum of \(G\) over the five variables \(M\) and \(N_d\), subject to the two counting relations. The number of cells is a variable because surfaces, grain boundaries and dislocations create and destroy sites; if these are too slow, \(M\) is frozen and the results below do not describe the sample.

This problem has at most one stationary point. On one sublattice, call the three occupation numbers \(\nu_i\), with \(M=\sum_i\nu_i\). The function \(\sum_i\nu_i\ln\nu_i-M\ln M\) has the second variation \(\sum_i v_i^2/\nu_i-(\sum_iv_i)^2/M\) along a direction \(v\). The Cauchy-Schwarz inequality, \((\sum_i v_i)^2\le(\sum_i v_i^2/\nu_i)(\sum_i\nu_i)\), makes this non-negative, with equality only for \(v\) proportional to \(\nu\). Equality on both sublattices, which share \(M\), means scaling the whole crystal, and fixed atom numbers forbid that. The energy term is linear, so \(G\) is strictly convex on the constrained set, and any solution of the stationarity conditions is the unique minimum.

The constraints are removed with Lagrange multipliers \(\mu_A\) and \(\mu_B\). The derivative of a constrained minimum with respect to the constrained quantity equals the multiplier, so these are the chemical potentials \(\partial G_{\min}/\partial N_A\) and \(\partial G_{\min}/\partial N_B\). Substituting the counting relations into \(J=G-\mu_AN_A-\mu_BN_B\) and collecting the coefficient of each variable gives
\[
J=M(g_0-\mu_A-\mu_B)+\sum_dN_d\,\varepsilon_d-\tau\ln W,
\]
\[
\varepsilon_{V\alpha}=H_{V\alpha}+\mu_A,\qquad \varepsilon_{B\alpha}=H_{B\alpha}+\mu_A-\mu_B,
\]
\[
\varepsilon_{V\beta}=H_{V\beta}+\mu_B,\qquad \varepsilon_{A\beta}=H_{A\beta}+\mu_B-\mu_A.
\]
The signs follow from \(-\mu_AN_A\): a defect that lowers \(N_A\) by one adds \(+\mu_A\), the energy of the atom handed to the reservoir, and a defect that raises \(N_B\) by one adds \(-\mu_B\).

Vary \(N_d\) at fixed \(M\), with \(d\) on sublattice \(s\). Since \(\partial n_s/\partial N_d=-1\), the derivative of \(\ln W\) is \((\ln n_s+1)-(\ln N_d+1)=\ln(p_s/c_d)\), and \(\partial J/\partial N_d=0\) reads \(c_d/p_s=e^{-\varepsilon_d/\tau}\). The condition \(p_s+\sum_{d\in s}c_d=1\) then fixes \(p_s\):
\[
c_d=\frac{e^{-\varepsilon_d/\tau}}{Z_s},\qquad p_s=\frac1{Z_s},\qquad Z_s=1+\sum_{d\in s}e^{-\varepsilon_d/\tau}.\tag{2}
\]
Each site behaves as an independent three-state system. Now vary \(M\) at fixed \(N_d\). Since \(\partial n_s/\partial M=1\), each sublattice contributes \((\ln M+1)-(\ln n_s+1)=\ln Z_s\) to the derivative of \(\ln W\), and \(\partial J/\partial M=0\) gives
\[
\mu_A+\mu_B=g_0-\tau\ln(Z_\alpha Z_\beta).\tag{3}
\]
This is the statement \(J=0\). Indeed \(-\ln W/M=\sum_s[p_s\ln p_s+\sum_{d\in s}c_d\ln c_d]\), and inserting \(\ln c_d=-\varepsilon_d/\tau-\ln Z_s\) and \(\ln p_s=-\ln Z_s\) turns \(-\tau\ln W/M\) into \(-\sum_dc_d\varepsilon_d-\tau\ln Z_\alpha Z_\beta\). The sum over \(c_d\varepsilon_d\) cancels against the second term of \(J\), and \(J/M=g_0-\mu_A-\mu_B-\tau\ln Z_\alpha Z_\beta\). At given temperature and pressure a binary phase has one free chemical potential, and (3) is that Gibbs-Duhem restriction. The elemental crystal is recovered by the same two steps: \(c=e^{-(H_V+\mu)/\tau}/Z\) with \(\mu=e_0-\tau\ln Z\) gives \(c=e^{-(H_V+e_0)/\tau}\).

Equation (3) can be solved in closed form. Define
\[
m=\tfrac12(\mu_B-\mu_A),\qquad w=(Z_\alpha Z_\beta)^{1/2},
\]
so that \(\mu_A=g_0/2-m-\tau\ln w\) and \(\mu_B=g_0/2+m-\tau\ln w\). With the centred energies \(E_{V\alpha}=H_{V\alpha}+g_0/2\), \(E_{V\beta}=H_{V\beta}+g_0/2\), \(E_{B\alpha}=H_{B\alpha}\) and \(E_{A\beta}=H_{A\beta}\), the four \(\varepsilon_d\) become
\[
\varepsilon_d=E_d-q_dm-\tau\ln w\ \ \text{(vacancies)},\qquad \varepsilon_d=E_d-q_dm\ \ \text{(antisites)}.\tag{4}
\]
Writing \(u_d=e^{-(E_d-q_dm)/\tau}\), one has \(Z_\alpha=1+u_{B\alpha}+w\,u_{V\alpha}\) and \(Z_\beta=1+u_{A\beta}+w\,u_{V\beta}\), and \(w^2=Z_\alpha Z_\beta\) expands to
\[
(1-u_{V\alpha}u_{V\beta})\,w^2-\big[(1+u_{B\alpha})u_{V\beta}+(1+u_{A\beta})u_{V\alpha}\big]w-(1+u_{B\alpha})(1+u_{A\beta})=0.
\]
The product \(u_{V\alpha}u_{V\beta}=e^{-(E_{V\alpha}+E_{V\beta})/\tau}\) does not depend on \(m\). When \(E_{V\alpha}+E_{V\beta}>0\) the leading coefficient is positive and the constant term negative, so the roots have opposite signs and the positive one is \(w\). Otherwise no term is positive and there is no positive root: an empty cell then costs nothing, and the crystal dissolves into vacancies. With \(w(m)\) known, (1) is a single equation for \(m\). Its solution is unique, because the concentrations are unique and \(c_{B\alpha}/p_\alpha=u_{B\alpha}\) determines \(m\) from them.

Equations (2) and (3) rely on Stirling's formula and on replacing a thermal average by the minimum of \(G\). The program printed after this text tests both by summing the exact factorial weights over \(M\) and the defect numbers at fixed atom numbers and extrapolating in \(1/N\). For a case with concentrations between \(0.04\) and \(0.10\), the extrapolated concentrations agree with (2) to \(1.8\times10^{-7}\) relative to the grand-canonical values, and the chemical potentials to \(9.1\times10^{-8}\,\tau\). There \(\mu_A+\mu_B=(-2.32550-1.94371)\tau=-4.26921\,\tau\) against \(g_0=-4\tau\), so the logarithmic term of (3) is well resolved.

The chemical potentials drop out of any product of concentrations whose charges add to zero. Define
\[
D=H_{V\alpha}+H_{V\beta}+g_0,\qquad X=H_{B\alpha}+H_{A\beta},
\]
\[
T_A=2H_{V\alpha}+H_{A\beta}+g_0,\qquad T_B=2H_{V\beta}+H_{B\alpha}+g_0,
\]
where \(T_A\) and \(T_B\) are energies. In centred form \(D=E_{V\alpha}+E_{V\beta}\), \(X=E_{B\alpha}+E_{A\beta}\), \(T_A=2E_{V\alpha}+E_{A\beta}\), \(T_B=2E_{V\beta}+E_{B\alpha}\), from which \(T_A+T_B=2D+X\). Each is the energy of a reaction that conserves both atom numbers. \(D\) adds one empty cell. \(X\) exchanges an A atom with a B atom. \(T_A\), the triple defect, adds a cell and fills its \(\beta\) site with an A atom taken from an existing \(\alpha\) site, which leaves two \(\alpha\) vacancies and one A antisite; \(T_B\) is its mirror image. From (4),
\[
\varepsilon_{V\alpha}+\varepsilon_{V\beta}=D-2\tau\ln w,\qquad \varepsilon_{B\alpha}+\varepsilon_{A\beta}=X,
\]
\[
2\varepsilon_{V\alpha}+\varepsilon_{A\beta}=T_A-2\tau\ln w,\qquad 2\varepsilon_{V\beta}+\varepsilon_{B\alpha}=T_B-2\tau\ln w,
\]
because the terms in \(m\) cancel. A term \(-2\tau\ln w\) puts a factor \(w^2=Z_\alpha Z_\beta\) into the exponential, while (2) puts one factor \(1/Z_s\) for each defect. For the divacancy the factors cancel completely, for the triple defect \(w^2/(Z_\alpha^2Z_\beta)=p_\alpha\) remains, and the mass-action laws, exact in this model, are
\[
c_{V\alpha}c_{V\beta}=e^{-D/\tau},\qquad c_{B\alpha}c_{A\beta}=p_\alpha p_\beta\,e^{-X/\tau},
\]
\[
c_{V\alpha}^2c_{A\beta}=p_\alpha\,e^{-T_A/\tau},\qquad c_{V\beta}^2c_{B\alpha}=p_\beta\,e^{-T_B/\tau}.\tag{5}
\]
Three of them are independent and, with (1), determine the four concentrations.

The dependence on the zero of energy is now explicit. Add \(\eta_A\) to the energy of every A atom and \(\eta_B\) to that of every B atom. Counting atoms in the definitions gives \(g_0\to g_0+\eta_A+\eta_B\), \(H_{V\alpha}\to H_{V\alpha}-\eta_A\), \(H_{V\beta}\to H_{V\beta}-\eta_B\), \(H_{B\alpha}\to H_{B\alpha}+\eta_B-\eta_A\) and \(H_{A\beta}\to H_{A\beta}+\eta_A-\eta_B\). For the first centred energy, \(-\eta_A+(\eta_A+\eta_B)/2=(\eta_B-\eta_A)/2\), and the other three work out in the same way to \(E_d\to E_d+q_d(\eta_B-\eta_A)/2\). The four reaction energies have zero total charge and do not move, so by (1) and (5) the concentrations do not move, while \(m\) shifts by \((\eta_B-\eta_A)/2\) and leaves \(E_d-q_dm\) unchanged. Five input energies minus two arbitrary zeros leave three invariants. A negative \(H_{A\beta}\) therefore has no meaning by itself.

When all \(c_d\ll1\), the factors \(Z_s\) and \(w\) differ from one by terms of the order of the largest concentration. To leading order in that concentration,
\[
c_d=e^{-\varepsilon_d(m)/\tau},\qquad \varepsilon_d(m)=E_d-q_dm,\qquad\sum_dq_dc_d=4\delta.\tag{6}
\]
This has the form of charge balance in a semiconductor, with \(m\) as the Fermi level and \(4\delta\) as the doping. The four \(\varepsilon_d(m)\) are straight lines, falling for \(q_d>0\) and rising for \(q_d<0\), and for every \(m\) they obey the sum rules
\[
\varepsilon_{V\alpha}+\varepsilon_{V\beta}=D,\quad \varepsilon_{B\alpha}+\varepsilon_{A\beta}=X,\quad 2\varepsilon_{V\alpha}+\varepsilon_{A\beta}=T_A,\quad 2\varepsilon_{V\beta}+\varepsilon_{B\alpha}=T_B.\tag{7}
\]
The defect-free crystal survives as \(\tau\to0\) only where all four lines are positive, since \(c_d/p_s\) diverges for a negative \(\varepsilon_d\). The falling lines require \(m<E_d/q_d\) and the rising lines \(m>-E_d/|q_d|\), so
\[
m_-<m<m_+,\qquad m_-=\max(-E_{V\beta},-\tfrac12E_{A\beta}),\qquad m_+=\min(E_{V\alpha},\tfrac12E_{B\alpha}).
\]
The width is the minimum of \(E_i/q_i+E_j/|q_j|\) over a positive defect \(i\) and a negative defect \(j\). The four sums are \(E_{V\alpha}+E_{V\beta}=D\), \(\tfrac12(E_{B\alpha}+E_{A\beta})=X/2\), \(E_{V\alpha}+\tfrac12E_{A\beta}=T_A/2\) and \(\tfrac12E_{B\alpha}+E_{V\beta}=T_B/2\), so
\[
m_+-m_-=\min(D,\ X/2,\ T_A/2,\ T_B/2).\tag{8}
\]
The window exists only if all four reaction energies are positive, which is assumed from here on; otherwise the ordered crystal is unstable against one of its own defect reactions. Other phases of the A-B system are outside the model. A competing phase bounds \(\mu_A\) or \(\mu_B\) from above and may cut the window before \(m_\pm\) is reached, in which case the off-stoichiometric states below are metastable against precipitation.

The effective formation energy of a defect is defined as the low-temperature limit of its Arrhenius slope at fixed composition,
\[
S_d=-\frac{d\ln c_d}{d(1/\tau)}\bigg|_\delta,\qquad E_d^{\rm eff}=\lim_{\tau\to0}S_d .
\]
It is the quantity read from a plot of \(\ln c_d\) against inverse temperature for a sample of fixed composition, and it differs from \(\varepsilon_d\), which contains the temperature-dependent \(m\).

Take \(\delta\neq0\) first, small and fixed, and work with (6). As \(\tau\to0\) the sum \(\sum q_dc_d\) must stay at \(4\delta\), so some defect \(k\) with \(q_k\) of the sign of \(\delta\) keeps a finite concentration, which requires \(\varepsilon_k\to0\). No line may be negative, so \(m\) tends to the edge of the window, \(m_+\) for \(\delta>0\) and \(m_-\) for \(\delta<0\), and \(k\) is the defect whose line defines that edge, the one with the smallest \(E_k/|q_k|\) among those of the right sign. It is the constitutional defect. If it alone carries the deviation, \(c_k=4\delta/q_k\), and taking the logarithm of \(c_k=e^{-(E_k-q_km)/\tau}\) gives
\[
m=\frac{E_k}{q_k}+\tau\ln r,\qquad r=\Big(\frac{4\delta}{q_k}\Big)^{1/q_k}.
\]
Inserting this into (6) for any defect,
\[
c_d=r^{\,q_d}\,e^{-E_d^{\rm eff}/\tau},\qquad E_d^{\rm eff}=E_d-q_d\frac{E_k}{q_k}.\tag{9}
\]
Because \(\tau\ln r\) and \(\tau\ln w\) vanish with \(\tau\), \(\mu_B=g_0/2+m-\tau\ln w\) jumps by the amount (8) across stoichiometry at zero temperature, and \(\mu_A\) jumps by the opposite amount. On the B-rich side the vacancy is constitutional when \(2E_{V\alpha}<E_{B\alpha}\), and \(2E_{V\alpha}-E_{B\alpha}=T_A-X\), so the criterion is \(T_A<X\): replacing one B antisite by two A vacancies must lower the energy. On the A-rich side the vacancy \(V_\beta\) is constitutional when \(T_B<X\). The effective energies are the lines evaluated at the edge, so they obey (7) with the constitutional entry set to zero. For \(k=V_\alpha\), the first and third rules give \(D\) for \(V_\beta\) and \(T_A\) for \(A_\beta\), and the second gives \(X-T_A\) for \(B_\alpha\). For \(k=B_\alpha\), the second and fourth give \(X\) for \(A_\beta\) and \(T_B/2\) for \(V_\beta\), and the third gives \((T_A-X)/2\) for \(V_\alpha\). The A-rich cases follow by exchanging the roles of the species. In the order \((V_\alpha,B_\alpha,V_\beta,A_\beta)\),
\[
\begin{aligned}
\delta>0,\ T_A<X:&\quad(0,\ X-T_A,\ D,\ T_A),& r&=4\delta,\\
\delta>0,\ T_A>X:&\quad(\tfrac12(T_A-X),\ 0,\ \tfrac12T_B,\ X),& r&=(2\delta)^{1/2},\\
\delta<0,\ T_B<X:&\quad(D,\ T_B,\ 0,\ X-T_B),& r&=(4|\delta|)^{-1},\\
\delta<0,\ T_B>X:&\quad(\tfrac12T_A,\ X,\ \tfrac12(T_B-X),\ 0),& r&=(2|\delta|)^{-1/2}.
\end{aligned}\tag{10}
\]
Each entry is the energy per defect \(d\) of the reaction that makes it while creating or consuming constitutional defects to keep the composition. The entry \(T_A/2\) in the last line, for instance, is one triple defect shared between its two vacancies; its antisite joins a population that is already large and adds no exponential factor.

A constitutional concentration of order \(\delta\) does not vanish as \(\tau\to0\), so the dilute approximation needs checking, and the exact laws (5) provide the check. For \(\delta>0\), the product \(c_{V\alpha}c_{V\beta}\) tends to zero, so \(c_{V\alpha}+c_{V\beta}\) cannot exceed one in the limit, the right side of (1) stays at \(2\delta\) or above, and \(c_{V\alpha}\) and \(c_{B\alpha}\) cannot both vanish. Dividing the second law by the third gives
\[
c_{B\alpha}=c_{V\alpha}^2\,p_\beta\,e^{-(X-T_A)/\tau}.\tag{11}
\]
If \(T_A<X\), then \(c_{B\alpha}\to0\), so \(c_{V\alpha}\) stays finite, and the first and third laws send \(c_{V\beta}\) and \(c_{A\beta}\) to zero and \(p_\beta\) to one. Equation (1) becomes \(c_{V\alpha}=2\delta(2-c_{V\alpha})\), so \(c_{V\alpha}=4\delta/(1+2\delta)\) and \(p_\alpha=(1-2\delta)/(1+2\delta)\). The laws then give
\[
c_{V\beta}=\frac{1+2\delta}{4\delta}e^{-D/\tau},\qquad c_{A\beta}=\frac{1-4\delta^2}{16\delta^2}e^{-T_A/\tau},\qquad c_{B\alpha}=\frac{16\delta^2}{(1+2\delta)^2}e^{-(X-T_A)/\tau}.\tag{12}
\]
If \(T_A>X\), a finite \(c_{V\alpha}\) would again force \(p_\beta\to1\), and (11) would make \(c_{B\alpha}\) exceed one. Hence \(c_{V\alpha}\to0\) and \(c_{B\alpha}\) stays finite, the second and fourth laws send \(c_{A\beta}\) and \(c_{V\beta}\) to zero, and (1) gives \(c_{B\alpha}=2\delta\), \(p_\alpha=1-2\delta\), with
\[
c_{A\beta}=\frac{1-2\delta}{2\delta}e^{-X/\tau},\qquad c_{V\beta}=(2\delta)^{-1/2}e^{-T_B/2\tau},\qquad c_{V\alpha}=(2\delta)^{1/2}e^{-(T_A-X)/2\tau}.\tag{13}
\]
The exponents are those of (10), and the prefactors differ from \(r^{q_d}\) by temperature-independent factors \(1+O(\delta)\). The remaining corrections are smooth functions of exponentially small factors, so they vanish as \(\tau\to0\) together with their derivatives with respect to \(1/\tau\). Within the model the energies (10) are therefore exact at any fixed \(\delta\), and only the prefactors \(r^{q_d}\) are leading-order in \(\delta\).

For a fixed nonzero deviation from stoichiometry, the effective formation energies of all four defects are now given by (10), and within the model they are exact in the low-temperature limit. What remains is the range of validity at finite temperature, the stoichiometric case and the crossover to it, and the numbers for the model compound.
